# Collinear four-point resistance of a thin conducting sheet

**Q.** I have a doped layer on an insulating substrate and four needles in a row. I send a current through the outer two and read a voltage between the inner two. Why should the ratio \(V/I\) tell me anything clean about the layer? The current spreads out in every direction.

**A.** The spreading can be calculated. Let the layer have uniform, isotropic conductivity \(\sigma\) and thickness \(t\), with insulating faces above and below, and let it extend without limit in its plane. Number the probes 1 to 4 along the line. Current \(I\) enters at probe 1 and leaves at probe 4, and \(V=\varphi_2-\varphi_3\), where \(\varphi\) is the electric potential. The quantity we want is the sheet resistance
\[
R_s=\frac{1}{\sigma t},
\]
which is the resistance of any square piece with current flowing uniformly from one side to the opposite side: length \(L\) over cross-section \(Lt\) gives \(L/(\sigma Lt)\).

**Q.** Why use four needles? An ohmmeter needs two.

**A.** With two needles, the reading includes the resistance of both contacts. Here the voltmeter draws almost no current, so almost no voltage drops across the contacts of probes 2 and 3. The drops at probes 1 and 4 lie outside the measured interval.

**Q.** The needles touch the top surface, so the current must first go down into the layer. You cannot simply call the problem two-dimensional.

**A.** Let us see how much is lost by doing so. In steady state the current density \(\mathbf J=-\sigma\nabla\varphi\) has no divergence away from the contacts, so \(\nabla^2\varphi=0\). No current crosses the faces \(z=0\) and \(z=t\), so \(\partial\varphi/\partial z=0\) there. The potential can therefore be expanded in the functions \(\cos(m\pi z/t)\), \(m=0,1,2,\dots\)

A point contact on the top face supplies a current concentrated at \(z=0\). In the same functions it reads
\[
I\,\delta(z)=\frac{I}{t}\Big[1+2\sum_{m\ge1}\cos\frac{m\pi z}{t}\Big].
\]
The term \(m=0\) is a source spread evenly over the depth, which is the two-dimensional problem. For \(m\ge1\) the amplitude \(f_m(r)\), with \(r\) the distance in the plane, obeys
\[
\sigma\Big(-\nabla_\parallel^2+\frac{m^2\pi^2}{t^2}\Big)f_m=\frac{2I}{t}\,\delta^2(\mathbf r),
\qquad
f_m=\frac{I R_s}{\pi}K_0\!\Big(\frac{m\pi r}{t}\Big).
\]
Here \(K_0\) is the decaying modified Bessel function. Near the origin it behaves as \(-\ln r\), so \(K_0/2\pi\) carries unit flux out of the point. This fixes the prefactor: \(2I/(\sigma t)\) times \(1/2\pi\). At large argument \(K_0(x)\approx\sqrt{\pi/2x}\,e^{-x}\), so the depth variation dies out within a distance of order \(t\). If \(t\ll s\), with \(s\) the probe spacing, the inner probes see only the term \(m=0\).

**Q.** Fine. What is the potential of that term?

**A.** Take one source alone, with its current collected evenly far away. Define the sheet current density \(\mathbf K=-\nabla\varphi/R_s\), in amperes per metre. By isotropy it is radial, and the same current crosses every circle around the source:
\[
2\pi r K=I,\qquad -\frac{1}{R_s}\frac{d\varphi}{dr}=\frac{I}{2\pi r},\qquad
\varphi=-\frac{I R_s}{2\pi}\ln r+\text{constant}.
\]
The logarithm appears because the current crosses a perimeter that grows as \(r\). In a thick body it crosses an area that grows as \(r^2\), and the potential falls as \(1/r\).

**Q.** That potential runs off to minus infinity at large distance, and \(\ln r\) is the logarithm of a length. I do not trust it.

**A.** On its own it has no natural zero. We need it together with the sink. Ohm's law is linear, so the potentials add, with \(-I\) in place of \(I\) at probe 4:
\[
\varphi=-\frac{I R_s}{2\pi}\ln r_1+\frac{I R_s}{2\pi}\ln r_4
=\frac{I R_s}{2\pi}\ln\frac{r_4}{r_1},
\]
where \(r_1\) and \(r_4\) are distances from probes 1 and 4, and an additive constant has been set to zero. The logarithm now has a pure number as its argument. Far away \(r_4/r_1\to1\), so the potential tends to zero.

**Q.** Could another field carry the same currents at the contacts?

**A.** Suppose two solutions have the same point currents, diverge at the contacts no faster than the logarithm, and both have fields that vanish at infinity. The second condition excludes a point dipole such as \(x/r^2\) at a contact, which carries no net current. Their difference \(u\) has no source left, so it is harmonic in the whole plane. Each component of \(\nabla u\) is then harmonic too, and tends to zero at infinity. By the maximum principle it is zero everywhere. So \(u\) is a constant, which drops out of \(V\). The condition at infinity excludes an extra uniform current driven through the sheet from outside.

**Q.** Then put in the probe positions. Mine may not be evenly spaced.

**A.** Let the successive gaps be \(s_1,s_2,s_3\). Probe 2 has \(r_1=s_1\) and \(r_4=s_2+s_3\). Probe 3 has \(r_1=s_1+s_2\) and \(r_4=s_3\). Hence
\[
V=\frac{I R_s}{2\pi}\Big[\ln\frac{s_2+s_3}{s_1}-\ln\frac{s_3}{s_1+s_2}\Big]
=\frac{I R_s}{2\pi}\ln\frac{(s_1+s_2)(s_2+s_3)}{s_1s_3}.
\]
For equal gaps the argument is \((2s)(2s)/s^2=4\), and \(\ln4=2\ln2\). Therefore
\[
V=\frac{\ln2}{\pi}\,I R_s,\qquad
\boxed{R_s=\frac{\pi}{\ln2}\,\frac{V}{I}}\qquad\Big(\frac{\pi}{\ln2}=4.5324\Big).
\]

**Q.** The spacing has vanished. If I spread the needles twice as far apart, surely there is more material between them?

**A.** There is, but the current density there is lower. For one source, the drop between \(r\) and \(2r\) is \((I R_s/2\pi)\ln2\) whatever \(r\) is: the path doubles and the field halves. The source gives one such drop between probes 2 and 3 and the sink gives an equal one, so \(V=2(I R_s/2\pi)\ln2\).

The opposite limit is a body much thicker than the spacing. There the current crosses hemispheres of area \(2\pi r^2\), so \(\varphi=\rho I/(2\pi r)\) with \(\rho=1/\sigma\). The source and the sink each contribute \((\rho I/2\pi)(1/s-1/2s)\), and \(V=\rho I/(2\pi s)\). In that limit the spacing matters.

**Q.** How thin is thin?

**A.** Restore the terms \(m\ge1\). At the top face each current contact contributes its \(K_0\) difference between distances \(s\) and \(2s\), and there are two contacts:
\[
\frac{V}{I R_s}=\frac{\ln2}{\pi}+\frac{2}{\pi}\sum_{m\ge1}
\Big[K_0\!\Big(\frac{m\pi s}{t}\Big)-K_0\!\Big(\frac{2m\pi s}{t}\Big)\Big].
\]
The excess over \(\ln2/\pi\), relative to \(\ln2/\pi\), is 0.26 % at \(t=s/2\) and 8.5 % at \(t=s\). A direct sum over three-dimensional image sources agreed with this series to better than one part in \(10^7\) at \(t/s=0.2\), 0.5 and 1.

**Q.** Everything rests on that logarithm. Can you get the number without it?

**A.** Replace the sheet by a square grid of resistors. Each link stands for one square of sheet, so its resistance is \(R_s\). Kirchhoff's law says that four times the potential at a node, minus the potentials of its four neighbours, equals \(R_s\) times the current injected there. For a plane wave with phase steps \(k\) and \(q\) per link, the left side multiplies the potential by \(h+2-2\cos q\), with \(h=4\sin^2(k/2)\). The integral over \(q\) is
\[
\int_{-\pi}^{\pi}\frac{dq}{2\pi}\,\frac{1}{h+2-2\cos q}
=\frac{1}{\sqrt{(h+2)^2-4}}=\frac{1}{\sqrt{h(h+4)}}.
\]
With probes \(m\) links apart, source and sink again contribute equally:
\[
\frac{V}{I R_s}=\frac{2}{\pi}\int_0^\pi\frac{\cos mk-\cos 2mk}{\sqrt{h(h+4)}}\,dk .
\]
Evaluated numerically, this gives 0.220840, 0.220686 and 0.220648 for \(m=10,20,40\), while \(\ln2/\pi=0.220636\). The error relative to \(\ln2/\pi\) falls about fourfold at each doubling, as expected when a finer grid approaches a smooth sheet. For gaps of 30, 40 and 55 links the grid gives 0.22185 and the general formula 0.22184.

**Q.** My crystal may conduct better along one axis than along the other. Then the circles you started from are gone.

**A.** They become ellipses. Let the sheet conductances along the principal axes be \(G_x\) and \(G_y\). For one source at the origin,
\[
G_x\frac{\partial^2\varphi}{\partial x^2}+G_y\frac{\partial^2\varphi}{\partial y^2}=-I\,\delta(x)\delta(y).
\]
Set \(x=\sqrt{G_x}\,X\) and \(y=\sqrt{G_y}\,Y\). The left side becomes the ordinary Laplacian in \(X,Y\), and \(\delta(x)\delta(y)=\delta(X)\delta(Y)/\sqrt{G_xG_y}\). So
\[
\varphi=-\frac{I}{2\pi\sqrt{G_xG_y}}\ln\sqrt{\frac{x^2}{G_x}+\frac{y^2}{G_y}}+\text{constant}.
\]
Along a straight line of probes, every separation is multiplied by the same direction-dependent factor. It cancels in the ratios of distances, and
\[
V=\frac{\ln2}{\pi}\,\frac{I}{\sqrt{G_xG_y}} .
\]
Call \((\pi/\ln2)\,V/I\) the reading. On an infinite sheet it is the geometric mean of the two principal sheet resistances, whichever way the line points. A grid with link conductances of 1.5 and 1.0 Ω⁻¹ gave \(V/I=0.18017\) Ω along one axis and 0.18015 Ω along the other. The formula gives 0.18015 Ω.

**Q.** No sample is infinite. What do the edges of a chip do?

**A.** They reflect the current. Consider a rectangle of length \(L\) and width \(b\), with insulated edges and the probes centred on the midline along the length. Equal-sign image sources enforce zero current through the edges. The images across the width form a column with spacing \(b\). At distance \(x\) along the midline, the column's potential divided by \(I R_s\) is
\[
g(x)=-\frac{1}{2\pi}\ln\Big[2\sinh\frac{\pi|x|}{b}\Big].
\]
The reason is that \(\sinh(\pi\zeta/b)\), with \(\zeta=x+iy\), is analytic and has simple zeros at \(\zeta=ijb\) for integer \(j\). The logarithm of its modulus is therefore harmonic except for one equal source at each zero. Far away \(g\approx-|x|/2b\), so half of each source's current flows each way, as symmetry requires.

For a very long strip this already gives the answer:
\[
\frac{V}{I R_s}=2\,[g(s)-g(2s)]
=\frac1\pi\ln\frac{\sinh(2\pi s/b)}{\sinh(\pi s/b)}
=\frac{1}{\pi}\ln\Big[2\cosh\frac{\pi s}{b}\Big].
\]
The hyperbolic cosine exceeds one, so the voltage is higher than on the infinite sheet. For \(s\ll b\), \(\ln\cosh(\pi s/b)\approx\pi^2s^2/2b^2\), and the relative excess is \((\pi^2/2\ln2)(s/b)^2\).

The ends of a rectangle add mirror copies at \(2nL\pm x_1\) for the source and \(2nL\pm x_4\) for the sink, where \(n\) is any integer and positions are measured from one end:
\[
\frac{V}{I R_s}=\sum_{n}\sum_{\pm}\big[g(x_2-X_1)-g(x_3-X_1)-g(x_2-X_4)+g(x_3-X_4)\big],
\quad X_j=2nL\pm x_j .
\]
Each copy contains a source and a sink, so the linear parts of \(g\) cancel for distant copies and the sum converges fast.

**Q.** Give me a case with real sizes.

**A.** Take an n-type Ga2O3 layer on a semi-insulating substrate, with \(2\times10^{19}\) electrons per cm³, a mobility of 70 cm²/Vs and a thickness of 150 nm. In SI units, with \(e\) the elementary charge,
\[
R_s=\frac{1}{en\mu t}
=\frac{1}{(1.602\times10^{-19})(2\times10^{25})(7.0\times10^{-3})(1.5\times10^{-7})}\ \Omega
=297.2\ \Omega .
\]
With 1 mA and a spacing of 1 mm, the infinite sheet would give
\[
V=0.22064\times297.2\ \Omega\times1\ \text{mA}=65.6\ \text{mV}.
\]
So \(V/I\) is 65.6 Ω, not the sheet resistance.

Now let the chip measure 15 mm by 10 mm, with the probes centred along its length. The image sum gives \(V/(I R_s)=0.2361\), and resistor networks filling the rectangle, with 4 and 8 links per spacing and extrapolated to a fine grid, agree with it to 0.03 %. The voltage rises to 70.2 mV. Multiplying by \(\pi/\ln2\) would then report 318 Ω, which is 7.0 % too high. The right factor for this chip and probe position is \(1/0.2361=4.235\). At fixed spacing, doubling both sides of the chip cuts the excess to 1.8 %, and doubling them again cuts it to 0.45 %.

**Q.** And if my needles are not exactly where the maker says?

**A.** Differentiate the logarithm of \((x_3-x_1)(x_4-x_2)/[(x_2-x_1)(x_4-x_3)]\) at equal spacing. With respect to \(x_1\) it gives \(-1/2s+1/s=1/2s\). With respect to \(x_2\) it gives \(-1/2s-1/s=-3/2s\). Probes 3 and 4 give the same values with opposite sign, by mirror symmetry. Dividing by \(\ln4\), the relative changes of \(V\) per spacing of displacement are 0.361, −1.082, 1.082 and −0.361. On an infinite sheet the inner probes matter three times as much as the outer ones. For independent errors of 10 µm rms along the line,
\[
\frac{\delta V}{V}=\frac{\sqrt5}{2\ln2}\,\frac{10\ \mu\text{m}}{1\ \text{mm}}=1.6\ \%\ \text{rms}.
\]

**Q.** How close is this model layer to a real one?

**A.** The density, mobility and thickness are rough typical values for a heavily doped layer. The thickness is \(1.5\times10^{-4}\) of the spacing, so the thickness correction is negligible. The assumption that fails most for the geometric factor is the infinite sheet, by the 7.0 % above. The contacts are not points either: if all four were equipotential discs of radius 25 µm, \(V\) would fall by about 0.12 %, an error that grows as the square of the radius. Two other effects change what the reading means:

- **Surface depletion.** Take a fully depleted region with a sharp edge at depth \(W\). The field in it is \(en(W-z)/\varepsilon\), whose integral is the barrier \(enW^2/2\varepsilon\). For an assumed barrier of 1 V and a relative permittivity of 10, \(W=7.4\) nm. The conducting thickness shrinks and \(R_s\) rises by about 5 %, to roughly 313 Ω.
- **Anisotropy.** If the mobilities along the two axes differ by an assumed ratio of 1.1, the sheet resistance along the better axis is \(1/\sqrt{1.1}\) of the infinite-sheet reading, or 4.7 % lower. On a finite chip the edge correction also depends on the anisotropy and on the direction of the probe line: for this chip the 7.0 % becomes 6.4 % with the better axis along the probes and 7.7 % with it across them.

An implanted layer also has a conductivity that varies with depth. The doping gradient builds in a potential across the depth, but this part is present without current and drives none. In the thin limit the change \(\delta\varphi\) caused by the current is the same at all depths, provided no nearly insulating depth separates conducting parts of the layer. The sheet current is then \(-\nabla_\parallel\delta\varphi\int\sigma\,dz\), and the measurement returns \(R_s=1/\int\sigma\,dz\).

**Q.** Then can I read off what fraction of my dopants is active?

**A.** Not from this measurement alone. It fixes the product \(n\mu t\), or for a graded layer the integral of \(n\mu\) over depth. Half the electrons with twice the mobility give the same voltage. To estimate the active fraction you need the mobility from elsewhere and the implanted dose. In an n-type layer you must also allow for electrons lost to surface depletion and to compensating acceptors, since these lower the count without making a donor inactive.

**Q.** Does a milliampere through a needle tip not heat the layer or drive it out of Ohm's law?

**A.** Assume a contact radius \(a=25\) µm and a contact resistance of 1000 Ω. The contact dissipates 1 mW, and half of the spreading loss in the sheet brings the total to 1.23 mW at one current probe. Count all of it as released at the contact; the sheet's part is really spread out, so this somewhat overestimates the rise there. If this heat \(P\) flows into a deep substrate of conductivity \(\kappa\approx15\) W/(m K) through hemispheres, then \(P=-2\pi r^2\kappa\,dT/dr\) and the temperature rise is \(P/(2\pi\kappa r)\). That is about 0.5 K at \(r=a\), and 0.013 K one spacing away if the substrate is much thicker than the spacing. The other current probe, twice as far from that point, adds half as much. A thinner substrate with a cooled back gives less there. The hemisphere is a rough picture of a needle contact: a flat disc of the same radius, heated evenly, would reach about 1 K at its centre. The field at the edge is \(I R_s/(2\pi a)=1.9\times10^{-5}\) MV/cm, or about 1900 V/m. The drift velocity there is the mobility times this field, about 13 m/s.

The electrons are degenerate: for an effective mass of 0.28 electron masses and a parabolic band the zero-temperature Fermi energy is 0.096 eV, against \(k_BT=0.026\) eV at 300 K (at that temperature the Fermi level lies about 0.09 eV, or \(3.5\,k_BT\), above the band edge). Their Fermi velocity, \(\sqrt{2E_F/m}\) with \(E_F\) the Fermi energy and \(m\) the effective mass, is about \(3.5\times10^5\) m/s. The drift is a very small disturbance of this motion, so the current in the sheet stays proportional to the field. The contact itself need not be ohmic, since it drops 1 V across a barrier whose surface field is already near 3 MV/cm without bias, but that drop lies outside the measured interval. Degeneracy does not touch the geometric factor. Its derivation uses current conservation, a linear Ohm's law and the assumed uniformity and shape of the sheet, but not the energy distribution of the electrons.

**Q.** What about current leaking away through the substrate or the voltmeter?

**A.** A substrate of \(10^8\) Ω m, 0.5 mm thick, has a sheet resistance of \(2\times10^{11}\) Ω, so with an insulated back face its share of the current is about \(1.5\times10^{-9}\). A metal chuck under the substrate would raise the change in \(V\) to about \(6\times10^{-8}\) on an infinite sheet, still negligible. For a voltmeter of \(10^{10}\) Ω, the two inner contacts lower the reading by a fraction \(2\times1000/10^{10}=2\times10^{-7}\). Both resistances are assumed values. A conducting substrate would be a different matter: without an insulating junction beneath the layer, current would spread into it, and the reading would no longer describe the layer alone. The numerical output below lists both fractions with their inputs.

## Computed results

```
ideal ratio ln2/pi = 0.220636; factor pi/ln2 = 4.532360
current/I out of square round source: 1.00000000
current/I out of square round both: 6.4e-12 (magnitude)
lattice, spacing 10 links: ratio 0.220840, relative error 9.27e-04
lattice, spacing 20 links: ratio 0.220686, relative error 2.27e-04
lattice, spacing 40 links: ratio 0.220648, relative error 5.65e-05
spacings 30,40,55: lattice 0.221852, formula 0.221837
anisotropic lattice, link conductances 1.5 and 1.0 (1/ohm):
  V/I along x 0.180166, along y 0.180153, formula 0.180148 ohm
thickness/spacing 0.2: ratio 0.220636, excess 0.00001 %
thickness/spacing 0.5: ratio 0.221219, excess 0.26447 %
thickness/spacing 1.0: ratio 0.239442, excess 8.52381 %
chip 15 x 10 spacings: images 0.236127, network 0.236048
chip 15 x 10 spacings: edge excess 7.021 %
chip 30 x 20 spacings: edge excess 1.776 %
chip 60 x 40 spacings: edge excess 0.445 %
chip 120 x 80 spacings: edge excess 0.111 %
--- Ga2O3 example, rough typical inputs ---
electron density 2.0e+19 cm^-3, mobility 70 cm2/Vs
thickness 150 nm, probe spacing 1.0 mm
chip 15 mm x 10 mm, current 1.0 mA
sheet resistance 297.21 ohm per square
voltage on infinite sheet 65.576 mV, V/I = 65.576 ohm
voltage on chip 70.181 mV, V/I = 70.181 ohm
sheet resistance if pi/ln2 is used on chip 318.08 ohm
correct factor for this chip 4.2350
--- neglected effects ---
thickness/spacing 1.50e-04; correction of order 10^(-9096)
placement error 10 um rms per probe: 1.61 % rms in V
  relative slopes of V, probes 1-4, per spacing: 0.361, -1.082, 1.082, -0.361
mobility ratio 1.1: high-mobility direction has R_s -4.65 % from reading
barrier 1.0 V, relative permittivity 10: depletion 7.43 nm
sheet resistance with depletion 312.71 ohm (5.21 % higher)
contact radius 25 um, contact resistance 1000 ohm, heat conductivity 15 W/(m K)
heat at one current probe 1.226 mW
temperature rise: current probe 0.52 K, one spacing away 0.0130 K
field at contact edge 1.89e-05 MV/cm
substrate 1e+08 ohm m, 0.5 mm thick: leakage fraction 1.5e-09
voltmeter 1e+10 ohm: loading fraction 2.0e-07
Fermi energy 0.0960 eV (mass 0.28 m_e), kT 0.0259 eV at 300 K
```
